# Sampling the polar-optical-phonon scattering angle in a parabolic band: a program that tests the result

```python
"""
Polar-optical-phonon scattering angle in an isotropic parabolic band.
Result under test: with r uniform on (0,1),
    cos(theta) = (1 + f - (1 + 2 f)**r) / f,
    f = 2 sqrt(E E') / (sqrt(E) - sqrt(E'))**2,
samples the angle between the initial and final wave vectors k and k'.
E, E' : electron energies before and after, from the band edge
q = |k - k'| : phonon wave vector; omega : LO phonon energy
kappa = 1/eps_inf - 1/eps_static : strength of the polar coupling
Internal units are atomic units; printed units are stated on each line.
The InP parameters are rough typical values.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erf
from scipy.stats import kstest

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_M = const.physical_constants["Bohr radius"][0]
BOHR_ANG = BOHR_M * 1e10
TIME_PS = const.physical_constants["atomic unit of time"][0] * 1e12

# Rough typical values for InP, and the chosen operating point
mass = 0.08
phonon_ev = 0.043
eps_inf, eps_static = 9.6, 12.5
gap_ev = 1.35
upper_valley_ev = 0.6
lattice_ang = 5.87
temperature_k = 300.0
energy_ev = 0.20
density_cm3 = 1e16
field_mv_cm = 0.01

omega = phonon_ev / HARTREE_EV
energy = energy_ev / HARTREE_EV
gap = gap_ev / HARTREE_EV
thermal = const.k * temperature_k / const.e / HARTREE_EV
kappa = 1 / eps_inf - 1 / eps_static
phonon_number = 1 / np.expm1(omega / thermal)


def wave_vector(e):
    return np.sqrt(2 * mass * e)


def f_parameter(e, e_final):
    return 2 * np.sqrt(e * e_final) / (np.sqrt(e) - np.sqrt(e_final))**2


def sampled_cosine(e, e_final, r):
    f = f_parameter(e, e_final)
    return 1 - np.expm1(r * np.log1p(2 * f)) / f


def mean_cosine(e, e_final):
    f = f_parameter(e, e_final)
    return (1 + f) / f - 2 / np.log1p(2 * f)


def coupling_times_volume(q):
    """Squared Froehlich matrix element times volume, without phonon factor."""
    return 2 * np.pi * omega * kappa / q**2


def rate_formula(e, e_final, phonon_factor):
    k, kf = wave_vector(e), wave_vector(e_final)
    return (omega * kappa * phonon_factor * mass / k
            * np.log((k + kf) / abs(k - kf)))


def q_squared(k, kf, theta):
    return (k - kf * np.cos(theta))**2 + (kf * np.sin(theta))**2


def integral(function, low, high):
    return quad(function, low, high, epsabs=0, epsrel=1e-10, limit=300)[0]


def parabolic_weight(e, e_final):
    # energies rescaled to a wave vector of order one; the shape is unchanged
    k, kf = 1.0, np.sqrt(e_final / e)
    return lambda t: np.sin(t) / q_squared(k, kf, t)


def median_angle(weight):
    total = integral(weight, 0, np.pi)
    return brentq(lambda t: integral(weight, 0, t) / total - 0.5,
                  1e-3, np.pi - 1e-3, xtol=1e-11)


def average_cosine(weight):
    total = integral(weight, 0, np.pi)
    moment = quad(lambda t: np.cos(t) * weight(t), 0, np.pi,
                  epsabs=1e-11 * total, epsrel=1e-10, limit=300)[0]
    return moment / total


# --- Coupling strength: phonon relaxation energy of a static Gaussian charge
width = 10.0


def enclosed_charge(x):
    return erf(x / np.sqrt(2)) - np.sqrt(2 / np.pi) * x * np.exp(-x * x / 2)


field_integral = quad(lambda x: (enclosed_charge(x) / x)**2, 0, np.inf,
                      limit=300)[0] / width
electrostatic = field_integral / (2 * eps_inf) - field_integral / (2 * eps_static)
relaxation = quad(lambda q: 4 * np.pi * q**2 / (2 * np.pi)**3
                  * coupling_times_volume(q) * np.exp(-(q * width)**2) / omega,
                  0, 8 / width)[0]
coupling_error = abs(relaxation / electrostatic - 1)
assert coupling_error < 1e-6

# --- Inverse cumulative formula against quadrature of the angular density
cumulative_error = 0.0
for e_in, e_out in [(0.2, 0.157), (0.2, 0.243), (0.05, 0.007),
                    (0.043001, 0.000001), (0.01, 0.053)]:
    weight = parabolic_weight(e_in, e_out)
    norm = integral(weight, 0, np.pi)
    for r in (0.03, 0.25, 0.5, 0.75, 0.97):
        angle = np.arccos(sampled_cosine(e_in, e_out, r))
        cumulative_error = max(cumulative_error,
                               abs(integral(weight, 0, angle) / norm - r))
    assert abs(average_cosine(weight) - mean_cosine(e_in, e_out)) < 1e-7
    median_law = np.sqrt(min(e_in, e_out) / max(e_in, e_out))
    assert abs(np.cos(median_angle(weight)) - median_law) < 1e-7
assert cumulative_error < 1e-8

# --- Rejection sampling of three-dimensional final wave vectors
final_em, final_ab = energy - omega, energy + omega
k_in, k_em = wave_vector(energy), wave_vector(final_em)
q_min, q_max = abs(k_in - k_em), k_in + k_em
rng = np.random.default_rng(12345)
directions = rng.normal(size=(1500000, 3))
directions /= np.linalg.norm(directions, axis=1)[:, None]
incoming = np.array([2.0, -1.0, 2.0]) / 3.0
transfer_sq = np.sum((k_in * incoming - k_em * directions)**2, axis=1)
accepted = rng.random(len(directions)) < q_min**2 / transfer_sq
cosines = directions[accepted] @ incoming
count = len(cosines)
for r in (0.1, 0.25, 0.5, 0.75, 0.9):
    fraction = np.mean(cosines > sampled_cosine(energy, final_em, r))
    assert abs(fraction - r) < 5 * np.sqrt(r * (1 - r) / count)
log_position = (np.log(np.sqrt(transfer_sq[accepted]) / q_min)
                / np.log(q_max / q_min))
ks_distance = kstest(log_position, "uniform").statistic
assert ks_distance < 2.5 / np.sqrt(count)

# --- Total rate from the golden rule with a narrow Gaussian for the delta
spread = 2e-4 / HARTREE_EV
nodes_c, weights_c = np.polynomial.legendre.leggauss(300)
nodes_k, weights_k = np.polynomial.legendre.leggauss(80)
rate_error = 0.0
for e_final, factor in [(final_em, phonon_number + 1), (final_ab, phonon_number)]:
    k_low = wave_vector(e_final - 8 * spread)
    k_high = wave_vector(e_final + 8 * spread)
    k_grid = (k_low + k_high) / 2 + (k_high - k_low) / 2 * nodes_k
    delta = (np.exp(-((k_grid**2 / (2 * mass) - e_final) / spread)**2 / 2)
             / (spread * np.sqrt(2 * np.pi)))
    q2 = (k_in**2 + k_grid[:, None]**2
          - 2 * k_in * k_grid[:, None] * nodes_c[None, :])
    angular = coupling_times_volume(np.sqrt(q2)) @ weights_c
    golden = (2 * np.pi * factor * 2 * np.pi / (2 * np.pi)**3
              * (k_high - k_low) / 2
              * np.sum(weights_k * k_grid**2 * delta * angular))
    rate_error = max(rate_error,
                     abs(golden / rate_formula(energy, e_final, factor) - 1))
assert rate_error < 1e-3  # finite Gaussian width gives order (spread/omega)^2

# --- Threshold limit and rounding error of the two equivalent forms
tiny_f = f_parameter(0.043 + 1e-12, 1e-12)
for r in (0.1, 0.5, 0.8):
    assert abs(sampled_cosine(0.043 + 1e-12, 1e-12, r) - (1 - 2 * r)) < tiny_f
mp.mp.dps = 50
small_f = 1e-12
plain_error = stable_error = 0.0
for r in (0.13, 0.29, 0.47, 0.61, 0.83):
    reference = (1 + mp.mpf(small_f)
                 - (1 + 2 * mp.mpf(small_f))**mp.mpf(r)) / mp.mpf(small_f)
    plain = (1 + small_f - (1 + 2 * small_f)**r) / small_f
    stable = 1 - np.expm1(r * np.log1p(2 * small_f)) / small_f
    plain_error = max(plain_error, abs(float(plain - reference)))
    stable_error = max(stable_error, abs(float(stable - reference)))
assert plain_error > 1e-7 and stable_error < 1e-14

# --- Nonparabolic band and Bloch overlap from a four-band s-p model
def band_wave_vector(e):
    return np.sqrt(2 * mass * e * (1 + e / gap))


def overlap_squared(e, e_final, theta):
    x, y = e / gap, e_final / gap
    return ((np.sqrt((1 + x) * (1 + y)) + np.sqrt(x * y) * np.cos(theta))**2
            / ((1 + 2 * x) * (1 + 2 * y)))


def top_band(vector):
    matrix = np.diag([0, -gap, -gap, -gap]).astype(complex)
    matrix[0, 1:] = 1j * np.sqrt(gap / (2 * mass)) * vector
    matrix[1:, 0] = matrix[0, 1:].conj()
    values, states = np.linalg.eigh(matrix)
    return values[-1], states[:, -1]


for theta in (0.0, 0.7, 1.9, np.pi):
    e1, u1 = top_band(band_wave_vector(energy) * np.array([0, 0, 1.0]))
    e2, u2 = top_band(band_wave_vector(final_em)
                      * np.array([np.sin(theta), 0, np.cos(theta)]))
    assert abs(e1 / energy - 1) < 1e-9 and abs(e2 / final_em - 1) < 1e-9
    assert abs(abs(np.vdot(u2, u1))**2
               - overlap_squared(energy, final_em, theta)) < 1e-9


def nonparabolic_weight(t):
    return (np.sin(t) * overlap_squared(energy, final_em, t)
            / q_squared(band_wave_vector(energy), band_wave_vector(final_em), t))


# --- Carrier statistics, static screening and plasma energy
def carrier_density(reduced_mu):
    shape = quad(lambda x: 2 * x**2 / (np.exp(x**2 - reduced_mu) + 1), 0, 12)[0]
    return np.sqrt(2) * (mass * thermal)**1.5 / np.pi**2 * shape


def carrier_gas(n_cm3):
    n = n_cm3 * 1e6 * BOHR_M**3
    mu = brentq(lambda x: np.log(carrier_density(x) / n), -15, 10)
    slope = (carrier_density(mu + 1e-3) - carrier_density(mu - 1e-3)) / 2e-3
    screening_sq = 4 * np.pi * slope / thermal / eps_static
    plasma = np.sqrt(4 * np.pi * n / (eps_inf * mass))
    return mu, screening_sq, plasma


def screened_weight(screening_sq):
    def weight(t):
        q2 = q_squared(k_in, k_em, t)
        return np.sin(t) * q2 / (q2 + screening_sq)**2
    return weight


bare_total = integral(screened_weight(0.0), 0, np.pi)
rate_em = rate_formula(energy, final_em, phonon_number + 1)
rate_ab = rate_formula(energy, final_ab, phonon_number)
level_width = rate_em + rate_ab
median_q = np.sqrt(q_min * q_max)
field_work = (field_mv_cm * 1e-2) * (k_in / mass / omega) * BOHR_ANG
mu_low = carrier_gas(density_cm3)[0]

print("InP, rough typical inputs:")
print(f"mass {mass} m_e; LO phonon {phonon_ev} eV; gap {gap_ev} eV")
print(f"eps_inf {eps_inf}; eps_static {eps_static}; kappa {kappa:.5f}")
print(f"upper valley {upper_valley_ev} eV; lattice {lattice_ang} angstrom")
print(f"T {temperature_k:.0f} K; phonon number {phonon_number:.4f}")
print(f"initial energy E {energy_ev:.3f} eV")
print(f"k before {k_in / BOHR_ANG:.5f} 1/angstrom")
for name, e_final, rate in [("emission", final_em, rate_em),
                            ("absorption", final_ab, rate_ab)]:
    print(f"{name}: E' {e_final * HARTREE_EV:.3f} eV, "
          f"f {f_parameter(energy, e_final):.2f}, "
          f"k' {wave_vector(e_final) / BOHR_ANG:.5f} 1/angstrom")
    for r in (0.1, 0.25, 0.5, 0.75, 0.9):
        c = sampled_cosine(energy, e_final, r)
        print(f"  r {r:.2f}: cos {c:.4f}, angle {np.degrees(np.arccos(c)):.2f} deg")
    print(f"  mean cosine {mean_cosine(energy, e_final):.4f}; "
          f"rate {rate / TIME_PS:.3f} 1/ps")
print(f"emission q_min {q_min / BOHR_ANG:.5f}, "
      f"q_max {q_max / BOHR_ANG:.5f} 1/angstrom")
print(f"emission median q {median_q / BOHR_ANG:.5f} 1/angstrom "
      f"= {10 * median_q / BOHR_ANG:.4f} 1/nm")
print("Emission at other initial energies:")
for e_ev in (0.05, 0.10, 0.20):
    c = sampled_cosine(e_ev, e_ev - phonon_ev, 0.5)
    print(f"  E {e_ev:.2f} eV: f {f_parameter(e_ev, e_ev - phonon_ev):.2f}, "
          f"median {np.degrees(np.arccos(c)):.2f} deg, "
          f"mean cos {mean_cosine(e_ev, e_ev - phonon_ev):.4f}")
print("Neglected effects, emission from E:")
print(f"nonparabolic: median {np.degrees(median_angle(nonparabolic_weight)):.2f} deg, "
      f"mean cos {average_cosine(nonparabolic_weight):.4f}")
print(f"overlap factor at 180 deg {overlap_squared(energy, final_em, np.pi):.4f}")
for n_cm3 in (density_cm3, 10 * density_cm3):
    mu, screening_sq, plasma = carrier_gas(n_cm3)
    weight = screened_weight(screening_sq)
    print(f"n {n_cm3:.0e} cm^-3: screening q "
          f"{np.sqrt(screening_sq) / BOHR_ANG:.5f} 1/angstrom, "
          f"plasma {plasma * HARTREE_EV:.4f} eV")
    print(f"  static screening (wrong sign: response at the phonon frequency lowers the median): median {np.degrees(median_angle(weight)):.2f} deg, "
          f"rate factor {integral(weight, 0, np.pi) / bare_total:.3f}")
print(f"occupation at n {density_cm3:.0e} cm^-3: band edge "
      f"{1 / (np.exp(-mu_low) + 1):.2e}, "
      f"E' {1 / (np.exp(final_em / thermal - mu_low) + 1):.2e}")
print(f"level width of the initial state alone, from both rates {level_width * HARTREE_EV:.5f} eV")
for sign in (-1, 1):
    shifted = final_em + sign * level_width / 2
    c = sampled_cosine(energy, shifted, 0.5)
    print(f"  E' shifted {sign * level_width / 2 * HARTREE_EV:+.5f} eV: "
          f"median {np.degrees(np.arccos(c)):.2f} deg")
print(f"field {field_mv_cm} MV/cm: work in time 1/omega {field_work:.4f} eV")
print(f"E below upper valley by {upper_valley_ev - energy_ev:.2f} eV, "
      f"below gap energy by {gap_ev - energy_ev:.2f} eV")
print(f"q_max/(2 pi/lattice) "
      f"{q_max / BOHR_ANG * lattice_ang / (2 * np.pi):.4f}")
print(f"errors: coupling {coupling_error:.1e}, cumulative {cumulative_error:.1e}, "
      f"rate {rate_error:.1e}")
print(f"rejection: {count} accepted, distance from uniform ln q {ks_distance:.4f}")
print(f"rounding at f=1e-12: plain {plain_error:.1e}, stable {stable_error:.1e}")
print("done: every assertion held")
```

It prints:

```
InP, rough typical inputs:
mass 0.08 m_e; LO phonon 0.043 eV; gap 1.35 eV
eps_inf 9.6; eps_static 12.5; kappa 0.02417
upper valley 0.6 eV; lattice 5.87 angstrom
T 300 K; phonon number 0.2338
initial energy E 0.200 eV
k before 0.06480 1/angstrom
emission: E' 0.157 eV, f 136.36, k' 0.05742 1/angstrom
  r 0.10: cos 0.9945, angle 6.02 deg
  r 0.25: cos 0.9775, angle 12.18 deg
  r 0.50: cos 0.8860, angle 27.62 deg
  r 0.75: cos 0.5138, angle 59.08 deg
  r 0.90: cos -0.1379, angle 97.93 deg
  mean cosine 0.6510; rate 12.751 1/ps
absorption: E' 0.243 eV, f 210.77, k' 0.07143 1/angstrom
  r 0.10: cos 0.9961, angle 5.09 deg
  r 0.25: cos 0.9832, angle 10.51 deg
  r 0.50: cos 0.9072, angle 24.88 deg
  r 0.75: cos 0.5626, angle 55.77 deg
  r 0.90: cos -0.0904, angle 95.19 deg
  mean cosine 0.6740; rate 2.603 1/ps
emission q_min 0.00739, q_max 0.12222 1/angstrom
emission median q 0.03005 1/angstrom = 0.3005 1/nm
Emission at other initial energies:
  E 0.05 eV: f 1.91, median 68.03 deg, mean cos 0.2520
  E 0.10 eV: f 25.15, median 40.98 deg, mean cos 0.5319
  E 0.20 eV: f 136.36, median 27.62 deg, mean cos 0.6510
Neglected effects, emission from E:
nonparabolic: median 26.44 deg, mean cos 0.6871
overlap factor at 180 deg 0.6269
n 1e+16 cm^-3: screening q 0.00236 1/angstrom, plasma 0.0042 eV
  static screening (wrong sign: response at the phonon frequency lowers the median): median 28.91 deg, rate factor 0.966
n 1e+17 cm^-3: screening q 0.00726 1/angstrom, plasma 0.0134 eV
  static screening (wrong sign: response at the phonon frequency lowers the median): median 36.55 deg, rate factor 0.793
occupation at n 1e+16 cm^-3: band edge 1.74e-02, E' 4.08e-05
level width of the initial state alone, from both rates 0.01011 eV
  E' shifted -0.00505 eV: median 29.35 deg
  E' shifted +0.00505 eV: median 25.82 deg
field 0.01 MV/cm: work in time 1/omega 0.0144 eV
E below upper valley by 0.40 eV, below gap energy by 1.15 eV
q_max/(2 pi/lattice) 0.1142
errors: coupling 8.9e-16, cumulative 1.4e-15, rate 3.8e-06
rejection: 30546 accepted, distance from uniform ln q 0.0059
rounding at f=1e-12: plain 1.8e-04, stable 1.5e-16
done: every assertion held
```
